# A 1/f² periodogram need not mean random-walk noise

Before fitting a noise model to a transistor's low-frequency spectrum, one must decide whether a steep part with slope $-2$ gets a random-walk term or is removed as drift. A single slow trap also gives this slope well above its corner frequency; that case is set aside here. The choice between walk and drift matters beyond the fit. A random walk has an rms displacement growing as $\sqrt t$ and an unpredictable sign, whereas a steady drift grows as $t$ and can be extrapolated while its rate lasts. The tempting inference is that a $1/f^2$ spectrum settles the matter in favour of the walk. A record with no randomness at all shows that it does not.

## The counter-example: a straight line

A silicon MOSFET with a 3 nm SiO₂ gate oxide and a gate area of 10 µm² is held at constant bias. Charge trapping in the oxide shifts its threshold voltage at $b=3$ µV/s. The drain current, referred to the gate as a voltage, is recorded with DC coupling at intervals $dt=0.01$ s. There are $N=10\,000$ samples, so $T=N\,dt=100$ s and the total drift is $D=bT=300$ µV. Leaving out all noise for the moment,

$$x_n=a+b\,n\,dt,\qquad n=0,\dots,N-1 .$$

No window is applied, no trend is removed and no zeros are appended. With $\theta=2\pi k/N$, the transform and the one-sided periodogram at $f=k/T$ are

$$X_k=\sum_{n=0}^{N-1}x_n e^{-i\theta n},\qquad S_k=\frac{2\,dt}{N}|X_k|^2,\qquad 0<k<N/2 .$$

The factor 2 adds the equal power at negative frequency.

It is easiest to work with differences. Multiplying $X_k$ by $e^{-i\theta}$ shifts each sample one place later. The last sample then carries $e^{-i\theta N}=1$, which is the phase of place $n=0$. Hence

$$(1-e^{-i\theta})X_k=\sum_{n=0}^{N-1}(x_n-x_{n-1})e^{-i\theta n},\qquad x_{-1}\equiv x_{N-1}. \tag{1}$$

The transform thus joins the end of the record to its start. For the line, the differences are $b\,dt$ for $n\ge1$, but the joining difference is $x_0-x_{N-1}=-(N-1)b\,dt$. The geometric sum $\sum_{n=0}^{N-1}e^{-i\theta n}$ vanishes, so the same sum from $n=1$ equals $-1$, and

$$(1-e^{-i\theta})X_k=b\,dt\,[-1-(N-1)]=-N b\,dt .$$

The offset $a$ has dropped out. Since $|1-e^{-i\theta}|^2=2-2\cos\theta=4\sin^2(\theta/2)$,

$$S_k=\frac{2\,dt}{N}\,\frac{N^2b^2dt^2}{4\sin^2(\pi k/N)}=\frac{b^2dt^3N}{2\sin^2(\pi k/N)} . \tag{2}$$

For $k\ll N$ the sine is $\pi k/N=\pi f\,dt$, and

$$S(f)\simeq\frac{b^2T}{2\pi^2f^2}=\frac{D^2}{2\pi^2Tf^2}. \tag{3}$$

At 1 Hz this is $9\times100/(2\pi^2)=45.6$ µV²/Hz. The transform of the sampled line gives 4559, 45.61 and 0.4712 µV²/Hz at 0.1, 1 and 10 Hz. The last value lies about 3 % above (3) because $\sin x<x$ in (2). Between 0.01 and 1 Hz the fitted slope is $-1.9999$.

Now let the device also have flicker noise of $5/f$ µV²/Hz, with $f$ in Hz. Equating this to (3) gives a crossover at $45.59/5=9.12$ Hz; with the sampled form (2) it moves to 9.39 Hz. Below that frequency, a drift of 0.3 mV lies above the flicker noise, by a factor of about 9 at 1 Hz.

## Why the slope is $-2$

Let $x(t)$ be any smooth drift with end-to-end change $D=x(T)-x(0)$, and let $\omega=2\pi f$. For fine sampling $S=(2/T)|X(f)|^2$, with $X(f)=\int_0^T x\,e^{-i\omega t}dt$. Because $e^{-i\omega T}=1$ at $f=k/T$, integration by parts gives

$$X(f)=-\frac{D}{i\omega}+\frac{1}{i\omega}\int_0^T\dot x\,e^{-i\omega t}dt .$$

A second integration shows that the remaining integral falls as $1/\omega$, with leading size $|\dot x(T)-\dot x(0)|/\omega$. Once this is small compared with $|D|$, the tail is $D^2/(2\pi^2Tf^2)$, whatever the shape of the drift. The slope therefore comes from the mismatch of the two ends. A drift that starts abruptly with the record is not smooth there and reaches this tail slowly: for $x\propto t^{1/6}$ the level is 0.32 of the tail at $k=10$ and 0.49 at $k=100$, and the slope fitted from $k=5$ to 100 is $-1.80$.

If the ends match, the $1/f^2$ tail disappears. The parabola $t(T-t)$ has $D=0$ but unequal end slopes, so $X\propto1/\omega^2$ and $S\propto1/f^4$. Its fitted slope is $-4.000$.

## The general statement and its proof

Let each step of the record have a fixed mean and an uncorrelated random part:

$$x_n-x_{n-1}=\mu+w_n,\qquad \langle w_n\rangle=0,\qquad \langle w_nw_m\rangle=\sigma^2\delta_{nm},\qquad n\ge1 .$$

**For every bin $0<k<N/2$, the mean unwindowed periodogram is**

$$\langle S_k\rangle=\frac{dt}{\sin^2(\pi k/N)}\left(\frac{N\mu^2}{2}+\sigma^2\right). \tag{4}$$

*Proof.* The joining difference is $x_0-x_{N-1}=-(N-1)\mu-\sum_{n\ge1}w_n$. Put into (1), the terms in $\mu$ add to $-N\mu$ as before, and

$$(1-e^{-i\theta})X_k=-N\mu+\sum_{n=1}^{N-1}w_n\,(e^{-i\theta n}-1).$$

In the mean square the cross terms vanish because $\langle w_n\rangle=0$. The random part gives $\sigma^2\sum(2-2\cos\theta n)$. The $n=0$ term of this sum is zero and may be included, and the cosines then add to zero over the record, leaving $2N\sigma^2$. Therefore

$$\langle S_k\rangle=\frac{2\,dt}{N}\,\frac{N^2\mu^2+2N\sigma^2}{4\sin^2(\pi k/N)},$$

which is (4). $\square$

Drift and walk enter (4) with the same frequency dependence in every bin, so the shape of the mean spectrum cannot separate them. With $\mu=b\,dt$ and $q=\sigma^2/dt$, the variance gained per unit time, the low-frequency form is

$$\langle S(f)\rangle\simeq\frac{1}{\pi^2f^2}\left(\frac{b^2T}{2}+q\right).$$

A driftless walk imitates our line if $q=b^2T/2=450$ µV²/s. Its rms displacement after 100 s is $\sqrt{450\times100}=212$ µV, comparable with the drift of 300 µV.

Trapping of single electrons contains both terms. Suppose captures are independent, occur at a constant mean rate, each shift the threshold by $\delta$, and are never undone. If $\lambda$ is the mean number per sampling interval, Poisson statistics give $\mu=\lambda\delta$ and $\sigma^2=\lambda\delta^2$. The walk-to-drift ratio in (4) is then $2\sigma^2/(N\mu^2)=2/(N\lambda)=2/n$, where $n$ is the mean number of captures in the record. For $n=20$ the predicted total is 1.100 times that of the line, and 40 000 simulated staircases gave 1.108 with a standard error of 0.003; 300 000 gave $1.101\pm0.001$.

In the example, spreading the charge of one electron at the silicon interface evenly over the gate area gives a threshold shift of 1.39 µV. In a real device the shift varies with the depth and position of the trap; if all captures are taken to give this same shift, $n=300/1.39\approx216$. The accompanying walk contributes 0.42 µV²/Hz at 1 Hz, against 45.6 from the drift. Suppose that traps filled before the record also emit electrons, independently of the captures and at a lower constant rate. Their shifts then subtract in $\mu$ while their variances add in $\sigma^2$, so $\sigma^2/\mu^2$ rises and the walk becomes stronger relative to the drift. A trap that captures and re-emits within the record gives correlated steps, which (4) does not cover.

## Measurements that separate the two

**Record length.** At fixed frequency, drift rate and sampling interval, (3) grows in proportion to $T$. Records of 50, 100 and 200 s give 22.8, 45.6 and 91.2 µV²/Hz at 1 Hz. The mean level of a walk, $q/(\pi^2f^2)$, does not contain $T$. This growth also shows that (3) is not the spectral density of a stationary process. The test requires a drift rate that stays constant over the longest record. More generally, in bins where the tail has been reached the level follows $D^2/T$, so the level of a slowing drift grows less, and it even falls with record length if $D$ grows more slowly than $\sqrt T$. In the lowest bins this can fail: for $x\propto t^{0.45}$ the level falls by 14 % at 1 Hz between records of 50 and 400 s, but rises by 19 % at 0.02 Hz.

**Scatter.** A line without noise repeats the same periodogram in every record. Added flicker noise makes its bins scatter too, so the comparison is useful only where the drift lies far above that noise. For a Gaussian walk, let $U$ and $V$ be the real and imaginary parts of $\sum w_n(e^{-i\theta n}-1)$. The sums of $\cos^2\theta n$ and $\sin^2\theta n$ are each $N/2$, and those of $\cos\theta n$, $\sin\theta n$ and their product vanish. Hence $U$ and $V$ are uncorrelated, with variances $3N\sigma^2/2$ and $N\sigma^2/2$. The square of a centred Gaussian has variance twice the square of its own variance, so $U^2+V^2$ has variance $2N^2\sigma^4(9/4+1/4)=5N^2\sigma^4$ and mean $2N\sigma^2$. One bin therefore scatters from record to record with a standard deviation of $\sqrt5/2\approx1.12$ times its mean.

**Removing a fitted line.** A least-squares line reproduces a linear drift and removes it entirely. To see what it does to a walk, take the fine-sampling limit $W(t)$ with $W(0)=0$. Since $\int_0^T(t-T/2)^2dt=T^3/12$, the fitted slope is

$$\hat s=\frac{12}{T^3}\int_0^T\left(t-\frac T2\right)W(t)\,dt .$$

Writing $W(t)=\int_0^t dW(u)$ and exchanging the integrals, with $\int_u^T(t-T/2)\,dt=u(T-u)/2$, gives $\hat sT=\int_0^T6v(1-v)\,dW$, where $v=u/T$. The end mismatch left after subtraction is

$$W(T)-\hat sT=\int_0^Tp(v)\,dW,\qquad p(v)=1-6v+6v^2 .$$

Integration by parts, as before, then gives $i\omega X=\int_0^T\left(e^{-2\pi ikv}-p(v)\right)dW$. Using $\int_0^1p^2dv=1/5$ and $\int_0^1p\cos(2\pi kv)\,dv=3/(\pi^2k^2)$,

$$\langle S\rangle=\frac{2}{T}\,\frac{qT}{\omega^2}\left[1+\frac15-\frac{6}{\pi^2k^2}\right]=\frac{q}{2\pi^2f^2}\left[\frac65-\frac{6}{\pi^2k^2}\right].$$

The bracket is 0.592 at $k=1$ and 1.194 at $k=10$. Compared with the untreated $q/(\pi^2f^2)$, the walk falls to about 0.3 and 0.6 of its level and keeps its $1/f^2$ tail. A moderate drop after detrending is therefore no evidence against a walk. A surviving tail is no proof of one either, because a strongly curved drift also keeps an end mismatch after a line is removed, as the last section shows.

**A Hann window.** Multiplying by $\frac12-\frac12\cos(2\pi n/N)$ replaces $X_k$ by $\frac12X_k-\frac14(X_{k-1}+X_{k+1})$. For the line,

$$\frac{1}{1-e^{-i\theta}}=\frac12-\frac i2\cot\frac\theta2 .$$

The constant cancels in the combination, and for $k\ll N$ the cotangent is proportional to $1/k$. For $k\ge2$, where the offset in $X_0$ does not enter,

$$\frac1{2k}-\frac14\left(\frac1{k-1}+\frac1{k+1}\right)=\frac12\left(\frac1k-\frac{k}{k^2-1}\right)=-\frac{1}{2k(k^2-1)} .$$

Relative to $1/k$ the amplitude is reduced by $2(k^2-1)$. Squaring, and dividing by the window's mean square 3/8, multiplies the line's periodogram by $2/[3(k^2-1)^2]$, so its tail becomes $1/f^6$. At 0.1 Hz, where $k=10$, it falls from 4559 to 0.31 µV²/Hz.

For a walk, $i\omega X_k=A_k-W(T)$ with $A_k=\int e^{-i\omega t}dW$. The end term $W(T)$ is suppressed just as the line is. The $A_k$ of different bins are uncorrelated, each with mean square $qT$, so for large $k$ their weights add to $\frac14+\frac1{16}+\frac1{16}=\frac38$. The normalization cancels this factor and leaves $q/(2\pi^2f^2)$. The computed walk level is 1.010 times this at $k=10$.

In 200 simulated records of flicker noise plus drift, the mean periodogram between 0.05 and 1 Hz had slope $-1.96$ untreated. It had slope $-0.98$ after line removal and also $-0.98$ with the Hann window; these differ by sampling scatter from the slopes of the exact means, $-1.01$ and $-1.02$. The steep slope belonged to the drift.

## The model beside a real device

The noise level, dimensions and drift rate are illustrative values, not measurements on a particular device. With 0.8 V across the oxide the field is 2.7 MV/cm, well below breakdown at roughly 10 MV/cm. Since (3) varies as $b^2$, a drift ten times slower would lower the crossover from 9 to about 0.09 Hz. The chosen rate is large for trapping at this bias. If traps are spread evenly in energy and in the logarithm of their time constant, and each shifts the threshold by 1.39 µV, flicker noise of $5/f$ at 300 K requires about 100 traps per eV per factor $e$ in time constant. Filling those within a window of 0.8 eV gives only about 11 µV between 1000 and 1100 s after the bias is applied, and a crossover near 0.01 Hz. On this estimate a drift of 300 µV needs harder stress, newly created defects or another cause.

Real trapping drift usually slows with time, which breaks the assumption of constant rate. For a logarithmic drift that begins 1000 s before the record and has the same $D$, the level at 0.1 Hz is unchanged to the printed precision. Its curvature does survive line removal: 105 µV²/Hz remains at 0.01 Hz, against flicker noise of 500 that line removal itself lowers to about 290, but at 0.1 Hz only 0.011 remains, against 50. This drift is nearly a line. Logarithmic drifts with the same $D$ that begin 10 s and 1 s before the record leave 117 and 481 µV²/Hz at 0.1 Hz after line removal, with slopes near $-2.0$ and $-1.8$, so they can be mistaken for a walk. The Hann window reduces both to about 0.3 µV²/Hz or less at that frequency.

Trapping is also not the only possible source of the line. With a threshold coefficient of roughly 1 mV/K, a steady temperature change of 0.30 K during the record shifts the threshold by the same 300 µV. In the drain current, the change of mobility with temperature partly offsets this shift, or outweighs it at high overdrive, so the recorded thermal drift depends on the bias. The periodogram cannot tell these causes apart, so the temperature should be logged with the voltage.

## Numbers as computed

```
drift rate: 3.0 uV/s
sampling interval: 0.01 s; samples: 10000
record length: 100 s; total drift: 300 uV
oxide: 3.0 nm; gate area: 10 um^2
flicker noise at 1 Hz: 5.0 uV^2/Hz
drift level at 1 Hz, b^2 T/(2 pi^2): 45.59 uV^2/Hz
ramp FFT at 0.01 Hz: 4.559e+05 uV^2/Hz
ramp FFT at 0.10 Hz: 4559 uV^2/Hz
ramp FFT at 1.00 Hz: 45.61 uV^2/Hz
ramp FFT at 10.00 Hz: 0.4712 uV^2/Hz
ramp slope, 0.01 to 1 Hz: -1.9999
slope of parabola returning to start: -4.000
drift-flicker crossover, formula: 9.12 Hz
drift-flicker crossover, sampled ramp: 9.39 Hz
equivalent random walk q: 450 uV^2/s
its rms end displacement: 212 uV
ramp at 1 Hz, record 50 s: 22.80 uV^2/Hz
ramp at 1 Hz, record 100 s: 45.61 uV^2/Hz
ramp at 1 Hz, record 200 s: 91.22 uV^2/Hz
random-walk bin scatter, std/mean: 1.125
sqrt(5)/2: 1.118
ramp with Hann at 0.10 Hz: 0.310 uV^2/Hz
walk, Hann factor k=2: 1.481; k=10: 1.010
walk, detrend factor k=1: 0.592; k=10: 1.194
simulated records: 200; fit band 0.05 to 1 Hz
flicker + drift, raw slope: -1.96
flicker + drift, detrended slope: -0.98
flicker + drift, Hann slope: -0.98
staircase/ramp, 20 captures, simulated: 1.108
staircase/ramp, formula: 1.100
threshold step per electron: 1.39 uV
electrons captured in record: 216
capture random walk at 1 Hz: 0.423 uV^2/Hz
bias time before record (log drift): 1000 s
log/linear drift ratio at 0.10 Hz: 1.00000
log drift detrended, 0.01 Hz: 105 uV^2/Hz
log drift detrended, 0.10 Hz: 0.0109 uV^2/Hz
threshold temperature coefficient: 1.0 mV/K
temperature change giving same drift: 0.30 K
overdrive: 0.3 V; drift/overdrive: 0.10 %
transconductance: 1.0 mS; temperature: 300 K
channel thermal noise: 1.1e-05 uV^2/Hz
gate leakage: 1 nA; gate resistance: 1 kohm
gate-leakage shot noise: 3.2e-10 uV^2/Hz
oxide voltage: 0.8 V; oxide field: 2.67 MV/cm
```
